# Fractional and integer charge transfer between a metal and distant oxygen

Put an oxygen atom infinitely far from barium, whose work function is taken as 2.5 eV, keep the atom spherical, and let the PBE functional choose how many electrons it holds. It moves 0.42 of an electron from the metal to the atom and gains 0.96 eV. Yet a CCSD(T) reference says that moving a whole electron costs 1.17 eV. Why should part of an electron go where a whole one does not?

Equations are in Hartree atomic units; the example uses eV and nm. The mean number of electrons moved from metal to oxygen is $q$. The metal's ionization energy is $I$, and oxygen's affinity is $A=E_O(N_O)-E_O(N_O+1)$, with $N_O$ the electron number of the neutral atom. The total electron number is a fixed integer.

## 1. One electron, two places

Keep two states: both parts neutral, or one electron moved. Taking the electron from the metal costs $I$, and giving it to oxygen returns $A$. With the neutral state as zero, the second state has energy $x=I-A$. A tunnelling amplitude $t$ connects them:

$$H=\begin{pmatrix}0&t\\t&x\end{pmatrix}.$$

The eigenvalues satisfy $E(E-x)=t^2$, so the lower one is

$$E=\tfrac12\left(x-\sqrt{x^2+4t^2}\right).$$

Since $\partial H/\partial x$ is the projector on the transferred state, and a normalized eigenstate gives $dE/dx=\langle\partial H/\partial x\rangle$,

$$q=\frac{dE}{dx}=\frac12\left(1-\frac{x}{\sqrt{x^2+4t^2}}\right).$$

For $t\to0$ this becomes a step: $q=0$ for $x>0$ and $q=1$ for $x<0$. At small finite $t$ the step has a width of order $t$. Well above it, expanding the root gives $q\simeq t^2/x^2$.

A larger model tests this limit: three metal levels and one oxygen orbital, with spin and a repulsion $U=0.5$ between two electrons on oxygen. With $A=0.05$, $t=0.001$ and $W=A+0.05$, where $-W$ is the highest filled metal level, the estimate is $(0.001/0.05)^2=0.0004$. Exact diagonalization gives 0.00041. At $W=A-0.05$ it gives 0.99957. Interaction on oxygen has not softened the integer jump.

## 2. More charge states

Let $D_k$ be the lowest energy of the separated pair when exactly $k$ electrons have moved:

$$D_k=E_M(N_M-k)+E_O(N_O+k).$$

Without coupling between the parts, a joint state in which $k$ has probability $p_k$ has energy at least $\sum_kp_kD_k$. We minimize this at fixed $\sum_kp_kk=q$, with $0\le q\le1$.

Assume that each part's integer energies are convex: every further electron is bound no more strongly than the one before. Then $D_k$ is convex too. Write $s=D_1-D_0$. Increments above $k=1$ are at least $s$, and those below $k=0$ are at most $s$. Adding them up in either direction gives, for every integer $k$,

$$D_k\ge D_0+sk.$$

Averaging with the weights $p_k$ gives an energy of at least $D_0+sq$. Weights $1-q$ and $q$ on $k=0$ and $k=1$ reach this bound. Since $s=I-A$,

$$\Delta E_{\rm exact}(q)=(I-A)q,\qquad 0\le q\le1.$$

The same argument for oxygen alone, with $E_O(N)$ in place of $D_k$, gives

$$E_O(N_O+q)=(1-q)E_O(N_O)+qE_O(N_O+1).$$

A fragment with fractional mean charge is therefore a mixture of integer charge states. The mixture arises naturally from a joint state: the accompanying metal states have different electron numbers and are orthogonal, so they remove interference between the oxygen charge states.

A straight line has its minimum at an end. If $I=A$ the line is flat and every $q$ has the same energy; this degeneracy is the one place where a fraction costs nothing.

Convexity matters. Take a site with energies $0,\varepsilon,2\varepsilon+U$ for zero, one and two electrons. At mean number one, an equal mixture of empty and doubly filled has energy $\varepsilon+U/2$. For attractive $U<0$ this lies below $\varepsilon$, and the straight segment skips the one-electron state.

For oxygen, the CCSD(T) values are 13.42 eV for ionization and 1.33 eV for affinity, so convexity holds at neutrality. We also need no further transfer in either direction. Moving an electron from oxygen to barium would cost about $13.42-2.50=10.92$ eV. A second electron on the distant atom is excluded by taking the free doubly charged anion to be unbound.

## 3. Bending the line

Now give an approximation the correct integer energies, but let its energy sag between them. The simplest such curves are parabolas with curvatures $K_M,K_O>0$:

$$E_M(N_M-q)=E_M(N_M)+Iq-\tfrac12K_Mq(1-q),$$

$$E_O(N_O+q)=E_O(N_O)-Aq-\tfrac12K_Oq(1-q).$$

The sag vanishes at both integers, and its second derivative is $+K$. Adding the parts, with $K=K_M+K_O$,

$$\Delta E(q)=(I-A)q-\tfrac12Kq(1-q).$$

Setting the derivative to zero,

$$I-A-\tfrac12K+Kq=0,$$

gives

$$q_*=\frac12-\frac{I-A}{K},\qquad |I-A|<\frac K2.$$

The inequality places $q_*$ between 0 and 1. The second derivative is $K>0$, so this is a minimum. To find its depth, insert $I-A=K/2-Kq_*$:

$$\Delta E(q_*)=\left(\tfrac K2-Kq_*\right)q_*-\tfrac K2q_*+\tfrac K2q_*^2=-\tfrac12Kq_*^2.$$

Two limits show what has happened. If $K\to0$, the window of fractional charge closes and the step returns. If $I=A$, the exact energy is flat, whereas the convex one selects $q_*=1/2$ and gains $K/8$. The integer energies can thus be perfect while the separated pair is wrong.

For an extended metal, $I$ becomes the work function $W$. Removing one electron from an ever larger conductor changes its Fermi level by an ever smaller amount, so $K_M\to0$. Oxygen stays small, and $K_O$ remains.

### The same Hamiltonian in mean field

Return to the model of section 1. With one-electron energy $\varepsilon$ on oxygen, its exact affinity is $A=\varepsilon-(2\varepsilon+U)=-\varepsilon-U$. Spin-averaged mean field puts $n/2$ electrons in each spin, so

$$E_O^{\rm MF}(n)=\varepsilon n+U\left(\frac n2\right)^2,\qquad
\frac{dE_O^{\rm MF}}{dn}=\varepsilon+\frac{Un}{2}.$$

For $n=1+q$ and $\varepsilon=-A-U$, equating this level to $-W$ gives

$$-A-\frac U2+\frac{Uq}{2}=-W,\qquad q=1-\frac{2(W-A)}U.$$

At $W-A=0.05$ and $U=0.5$ this is 0.80. The self-consistent calculation, with one metal orbital and $t=0.001$, gives 0.794; the exact answer was 0.0004.

The small difference from 0.80 is due to tunnelling. For levels separated by $\delta=\varepsilon_O-\varepsilon_M$, section 1 gives $1-2q=\delta/\sqrt{\delta^2+4t^2}$. At $q=0.8$ this requires $\delta=-1.5t=-0.0015$. The oxygen level moves by $U/2=0.25$ per unit of $q$, so $q$ shifts by $-0.0015/0.25=-0.006$.

This mean field also has a wrong endpoint. Its affinity is $E_O^{\rm MF}(1)-E_O^{\rm MF}(2)=-\varepsilon-3U/4=A+U/4=0.175$, above $W=0.10$. It therefore errs in both endpoint and curvature. With its own affinity and $K=U/2=0.25$, the parabola formula again gives $1/2+0.075/0.25=0.80$. In this one-orbital model both faults come from averaging the spins. If one spin is full and the other holds $q$, the mean-field energy is $\varepsilon(1+q)+Uq$. This is a straight line with the exact affinity, so unrestricted mean field keeps the integer jump.

## 4. A curve that is not a parabola

For a density functional, the slope can be read from an orbital level. Let orbitals $\phi_i$ have occupations $f_i$, and let $h$ be the self-consistent one-electron operator. Changing $f_j$ changes the energy directly by $\langle\phi_j|h|\phi_j\rangle=\varepsilon_j$ per electron. It also relaxes the orbitals, which contributes

$$\sum_i f_i\left(\left\langle\frac{d\phi_i}{df_j}\middle|h\middle|\phi_i\right\rangle+{\rm c.c.}\right)
=\sum_i f_i\varepsilon_i\frac{d}{df_j}\langle\phi_i|\phi_i\rangle=0,$$

because the orbitals stay normalized. Hence $dE/df_j=\varepsilon_j$.

In the oxygen calculation, $1+q$ minority-spin $p$ electrons are spread evenly over three degenerate orbitals. Each occupation changes by $dq/3$, so the three contributions add to $dE_O/dq=\varepsilon(q)$. Even filling makes the atom spherical. For the exact functional, an equal mixture of the degenerate ground states would have the same energy as any one of them. PBE does not respect this equality: a non-spherical atom has a lower PBE energy and keeps a small gap between its filled and empty minority $p$ levels. The values below belong to the spherical calculation, not to the lowest PBE state.

With an extended metal, $d\Delta E/dq=W+\varepsilon(q)$. For a strictly convex curve $\varepsilon$ rises with $q$, and a unique interior minimum exists when

$$\varepsilon(0)<-W<\varepsilon(1),\qquad \varepsilon(q_*)=-W.$$

Charge flows until oxygen's level reaches the Fermi level. The energy change is

$$\Delta E(q_*)=\int_0^{q_*}[W+\varepsilon(q)]\,dq<0.$$

For PBE in the aug-cc-pVTZ basis, the level starts at $-7.20$ eV. It reaches $-2.72$ eV at $q=0.4$ and $-0.75$ eV at $q=0.6$. Linear interpolation to $-2.50$ eV gives

$$q_*\simeq0.4+0.2\,\frac{2.72-2.50}{2.72-0.75}=0.422.$$

The full curve also gives 0.422, with a gain of 0.964 eV. A finite difference of total energies at this point gives a slope of $-2.500$ eV, equal to the level as the derivation requires.

The parabola fixed by the initial level and the endpoint affinity of 1.902 eV has $K=2(7.195-1.902)=10.59$ eV. It predicts

$$q_*=0.5-\frac{2.500-1.902}{10.59}=0.444$$

and a gain of 1.04 eV. The true PBE level rises by 2.32 eV over the first 0.2 electron, against $0.2K=2.12$ eV for the parabola. It therefore reaches the Fermi level sooner.

The far end of the curve needs care. Between $q=0.6$ and 0.8 the level becomes positive, so the finite basis is holding charge that could lower its energy by leaving. The energy at $q=0.6$, $-2.306$ eV relative to neutral, is already below the $-1.902$ eV at $q=1$. The endpoint affinity is thus a finite-basis value. The fractional minimum has a level well below zero and does not rely on this artificial confinement.

### Where the missing kink went

On the exact oxygen curve, the slope jumps at neutrality from $-I_O$ to $-A$, where $I_O$ is oxygen's ionization energy. In reference numbers these are $-13.42$ and $-1.33$ eV. Barium's $-2.50$ eV lies in the gap, so the minimum sits on the kink at $q=0$.

The spherical PBE curve uses the same partly filled orbitals on both sides of neutrality and has no such kink. Suppose two parabolas of equal curvature $K$, with correct endpoints, join smoothly there. The left slope is $-I_O+K/2$ and the right slope is $-A-K/2$. Equating them gives

$$K=I_O-A,\qquad \varepsilon(0)=-\frac{I_O+A}{2}.$$

The reference energies then predict $K=12.09$ eV and $\varepsilon(0)=-7.38$ eV, of the same size as the PBE values of 10.59 and $-7.20$ eV. The comparison is rough: 10.59 eV describes the anion side only and uses the finite-basis endpoint, and the PBE curve bends more strongly on the cation side. Within this picture, the large curvature is the price of replacing a kink by a smooth curve.

For this spherical PBE atom, fractional transfer occurs at infinite distance for every positive work function below 7.20 eV. Above that value the atom does not stay neutral either: with no kink, a fraction of an electron flows the other way, from oxygen to the metal. Barium is not a special case.

## 5. Bringing the atom closer

Treat the metal as a perfect conductor and measure $d$ from its image plane. A classical charge of magnitude $q$ at distance $z$ is attracted by its opposite image, a distance $2z$ away, with force $q^2/(4z^2)$. Bringing it in from infinity gives

$$E_{\rm image}=-\int_d^\infty\frac{q^2}{4z^2}\,dz=-\frac{q^2}{4d}.$$

But is a mean charge $q$ the same as a classical charge $q$? Consider one polarization mode of the metal, with frequency $\omega$, ladder operators $b,b^\dagger$ and coupling $\lambda$. The extra electron number $\hat n$ on oxygen is 0 or 1. Completing the square,

$$\omega b^\dagger b+\lambda\hat n(b+b^\dagger)
=\omega\left(b^\dagger+\frac{\lambda\hat n}{\omega}\right)\left(b+\frac{\lambda\hat n}{\omega}\right)-\frac{\lambda^2}{\omega}\hat n^2.$$

Because $\hat n^2=\hat n$, the relaxation energy has mean $-(\lambda^2/\omega)q$ when the metal adapts to each charge state separately. Mean field replaces $\hat n$ by $q$ before the metal relaxes and obtains $-(\lambda^2/\omega)q^2$. Summed over modes, the energy for one whole electron must equal $-1/(4d)$. Therefore

$$\Delta E_{\rm exact}=\left(W-A-\frac1{4d}\right)q,$$

for negligible tunnelling. The line stays straight provided that the energies $D_k$, now including the image term $-k^2/(4d)$, remain convex. For $W>A$ the integer jump then occurs at

$$d_c=\frac1{4(W-A)}.$$

In the convex approximation, adding $-q^2/(4d)$ changes the stationary condition to $W-A-K/2+Kq-q/(2d)=0$, so

$$q_*(d)=\frac{K/2-(W-A)}{K-1/(2d)}.$$

This is a minimum for $K>1/(2d)$ and applies while $0<q_*<1$. As $d\to\infty$ it returns to section 3, not to zero.

In practical units, $1/(4d)$ becomes $0.360\ {\rm eV\,nm}/d$. The reference jump is at

$$d_c=\frac{0.360}{2.500-1.331}\ {\rm nm}=0.308\ {\rm nm}.$$

At 1 nm, a whole electron still costs $1.169-0.360=0.809$ eV, so the reference transfer is zero. The PBE curve with the classical image term gives 0.454. At 2 nm it gives 0.437, approaching 0.422. At 0.3 nm, just inside the reference crossing, it gives 0.556 instead of 1. The convex curve transfers too much outside the crossing and too little just inside it.

## 6. How sharp, and how real?

Temperature can populate the ion. Let $x=W-A-1/(4d)$ now denote the cost of moving a whole electron at distance $d$. With the metal as reservoir, the ion-to-neutral ratio is the ratio of state counts times $e^{-x/k_BT}$. Ignoring spin–orbit splitting, the anion has 6 states and the neutral atom 9. At 1 nm and 300 K the result is $1.7\times10^{-14}$.

For tunnelling into a metal continuum, replace the single $t^2/x^2$ by a sum over filled states. A constant level width $\Gamma$ gives, per open orbital,

$$q\simeq\frac{\Gamma}{2\pi}\int_0^\infty\frac{de}{(x+e)^2}=\frac{\Gamma}{2\pi x}.$$

Taking $\Gamma=e^{-2d\sqrt{2W}}$, with a prefactor of one hartree as a rough choice, and two open orbitals gives about $10^{-6}$ electron at 1 nm. This assumes a square barrier of height $W$; the image potential lowers the barrier and can raise the estimate to about $10^{-4}$. Neither effect accounts for 0.45.

The crossing distance is less secure. The work function of barium is a rough value for a clean surface; changing it by $\mp0.2$ eV moves $d_c$ to 0.37 or 0.26 nm. Going from the aug-cc-pVDZ to the aug-cc-pVTZ basis raises the reference affinity from 1.19 to 1.33 eV. The reference also omits core correlation, relativity and higher excitations, and the measured affinity is about 1.46 eV, which would put $d_c$ near 0.35 nm. Field penetration into barium, estimated by a Thomas–Fermi length of 0.065 nm, changes the image energy at 1 nm by 0.022 eV. If it simply adds to the image distance, it moves the crossing inward to about 0.24 nm. Oxygen gas consists of molecules, not atoms: a rough O$_2$ affinity of 0.4 eV gives 0.17 nm. These are atomic distances, where orbital overlap and bonding invalidate the separated picture, so $d_c$ marks a scale and is not a predicted reaction distance.

The conclusion at large separation is firmer. In a calculation with a convex functional, fractional transfer follows when the oxygen level being filled lies below the metal's Fermi level for the neutral atom and above it for the anion, even if the whole-electron cost is positive. Correcting the endpoint affinity alone does not cure it here, because the sag between the integers remains. For a parabola with correct endpoints, the minimum returns to an integer once $K\le2|W-A|$; the correct energy at every fractional charge requires a straight line. The values behind the example are collected in the numerical output.

## Computed values

```
MODEL, exact diagonalization and mean field (hartree)
affinity 0.050, repulsion 0.500, hop 0.0010
exact q at W = A + 0.05: 0.00041
exact q at W = A - 0.05: 0.99957
mean-field q at W = A + 0.05: 0.7942
OXYGEN ATOM, CCSD(T)/aug-cc-pVTZ
ionization energy: 13.419 eV
electron affinity A: 1.331 eV
A in aug-cc-pVDZ: 1.187 eV
OXYGEN ATOM, spherical PBE/aug-cc-pVTZ
q, E(q)-E(0) in eV, minority p level in eV
0.0     0.000    -7.195
0.2    -1.205    -4.878
0.4    -1.962    -2.723
0.6    -2.306    -0.748
0.8    -2.274     1.041
1.0    -1.902     2.650
PBE affinity from endpoints: 1.902 eV
parabola curvature K: 10.587 eV
BARIUM AND OXYGEN AT INFINITE DISTANCE
work function W (rough input): 2.50 eV
PBE fractional transfer q*: 0.4217
p level at q*: -2.500 eV
finite-difference slope at q*: -2.500 eV
PBE spurious energy gain: -0.964 eV
parabola estimate of q*: 0.4435
parabola estimate of gain: -1.041 eV
reference cost of a whole electron: 1.169 eV
PBE transfer occurs for W below: 7.195 eV
FINITE DISTANCE
image energy times distance: 0.3600 eV nm
reference jump distance: 0.308 nm
d in nm, PBE q, reference integer q
0.3  0.5562  1
0.5  0.4921  0
1.0  0.4539  0
2.0  0.4372  0
NEGLECTED EFFECTS
reference ion cost at 1.0 nm: 0.809 eV
thermal ion fraction at 300 K: 1.7e-14
tunnelling charge at 1.0 nm, rough: 9.9e-07
barium lattice constant (rough input): 0.50 nm
Thomas-Fermi screening length: 0.065 nm
image energy change at 1.0 nm: 0.022 eV
jump distance for W changed by -0.2 eV: 0.372 nm
jump distance for W changed by +0.2 eV: 0.263 nm
jump distance for O2, rough A 0.4 eV: 0.171 nm
```
